FIXED PRESSURE AS AN ASSUMPTION: margin comments on the stability of a compressed cubic crystal

The result under comment. A cubic crystal is in equilibrium at pressure P and fixed temperature. Let f be its free energy per unit volume of this compressed state, and η the Lagrangian strain measured from it. C_ijkl is the second derivative of f with respect to η_ij and η_kl at η = 0, in Voigt notation C11, C12, C44, with C44 = C_2323. Stress is positive in tension. Then

  B11 = C11 − P,  B12 = C12 + P,  B44 = C44 − P

are the stress-strain coefficients, and the crystal is stable at constant pressure if

  C11 + 2C12 + P > 0,  C11 − C12 − 2P > 0,  C44 − P > 0.

The assumption examined here is in the words "at constant pressure": the surroundings keep P fixed while the crystal changes its volume.

Comment 1, at "stress-strain coefficients". Is the assumption used here?

No. Apply a small symmetric strain ε, so that η = ε to first order and the deformation gradient is 1 + ε. The Cauchy stress is

  σ = (1 + ε)(∂f/∂η)(1 + ε)/J,  with J = det(1 + ε) and ∂f/∂η = −P·1 + C:ε.

To first order, the two outer factors contribute −2Pε, and 1/J contributes +P tr(ε)·1. Hence

  Δσ = C:ε + P tr(ε)·1 − 2Pε.

Reading off the components gives B11, B12 and B44 as above. P is the pressure before the strain, and nothing was said about what the surroundings do afterwards. For ε = e·1 the relation gives −ΔP = (B11 + 2B12)e with ΔV/V = 3e, so the bulk modulus K = −V dP/dV is

  K = (B11 + 2B12)/3 = (C11 + 2C12 + P)/3.

Comment 2, at "is stable if". Where does the assumption enter?

It enters through the work done on the surroundings. If P stays fixed, this work is P(J − 1) per unit volume of the crystal, and stability requires that

  g = f + P(J − 1)

has a minimum at η = 0. In terms of η, J = √det(1 + 2η), and therefore

  J − 1 = tr η + ½(tr η)² − tr(η²) + third order.

The linear part P tr η cancels the linear part −P tr η of f. The quadratic part supplies the pressure terms:

  g₂ = ½ η:C:η + P[½(tr η)² − tr(η²)] = ½ η:B:η.

Three kinds of strain, with no cross terms between them, make up every η:

  η = e·1:  g₂ = (3/2)(B11 + 2B12)e²
  diagonal, tr η = 0:  g₂ = ½(B11 − B12) tr(η²)
  off-diagonal:  g₂ = 2B44(η₂₃² + η₁₃² + η₁₂²)

Positive coefficients in all three lines are the three criteria.

Comment 3, at "constant pressure". What replaces it in a closed chamber?

Let the crystal, of volume V, share a rigid chamber with a fluid of volume V_m and isothermal bulk modulus K_m > 0. If the crystal grows by ΔV = V(J − 1), the fluid shrinks by the same amount. The free energy of the fluid has first derivative −P and second derivative K_m/V_m with respect to its own volume, so it changes by

  ΔF_m = PΔV + ½(K_m/V_m)ΔV² + third order.

The first term is the fixed-pressure work. The second is the correction. Divided by V, it is ½S(J − 1)², with

  S = K_m V/V_m.

Since J − 1 = tr η to first order, the correction to g₂ is ½S(tr η)². The coefficients that decide stability become

  A11 = B11 + S,  A12 = B12 + S,  A44 = B44,

and the criteria become

  C11 + 2C12 + P + 3S > 0,  C11 − C12 − 2P > 0,  C44 − P > 0.

The bulk criterion is now K + S > 0. Both shear criteria are unchanged, because their strains have tr η = 0. Fixed pressure is recovered for V/V_m → 0 at given K_m. For a given K_m at P, the slope of K_m with pressure enters g at third order in strain and does not affect these criteria.

Comment 4. Is A a new set of stress-strain coefficients?

No. The crystal still obeys Δσ = B:ε by Comment 1. A describes the crystal and its chamber together.

Comment 5, at "MgO to 100 GPa". How large is S?

The compiled values for MgO are C11 = 306 GPa, C12 = 95 GPa and C44 = 157 GPa (Råsander 2015). They are taken here as isothermal values at zero pressure, where B = C. The rest is a model. B11, B12 and B44 are assumed to rise linearly with P, with assumed slopes 8, 2 and 1. The fluid has an assumed K_m of 10 GPa at zero pressure and an assumed slope of 4. The volume ratio V/V_m is assumed to be 0.1 at each pressure listed. All moduli are in GPa.

  P | K | K_m | S | S/K in %
  25 | 265 | 110 | 11.0 | 4.15
  50 | 365 | 210 | 21.0 | 5.75
  100 | 565 | 410 | 41.0 | 7.25

The relative correction grows with pressure in this model. K and K_m rise by the same amount, and K_m starts from the smaller value, so K_m/K increases. To bring S/K down to 1 % at 100 GPa, V/V_m would have to be 0.0138.

Comment 6. Does the correction change the verdict at 100 GPa?

The model gives C11 = 1210 GPa, C12 = 195 GPa and C44 = 357 GPa for the second derivatives about the compressed state. The left-hand sides of the criteria, in GPa, are:

  criterion | fixed pressure | closed chamber
  bulk | 1696 | 1819
  C11 − C12 − 2P | 811 | 811
  C44 − P | 257 | 257

All entries are positive, so the model crystal is stable under either load. The correction acts on the largest of the three expressions and leaves the smallest alone. Within the bulk criterion, 3S = 123 GPa exceeds the explicit pressure term P = 100 GPa. Keeping that term while dropping 3S would therefore omit the larger of the two.

Comment 7. Can a chamber hold a crystal whose K is negative?

Against a uniform volume change of one crystal it can, if −S < K < 0 and both shear criteria hold. Now put two separate crystals of volume V/2 each in the same fluid, with relative volume changes e₁ and e₂. Per unit of total crystal volume the quadratic energy is

  ¼K(e₁² + e₂²) + ⅛S(e₁ + e₂)².

For e₁ = e₂ this is ½(K + S)e₁², the closed-chamber result. For e₂ = −e₁ it is ½Ke₁²: one crystal grows by what the other gives up, the fluid keeps its volume, and S drops out. Stability of the pair therefore requires K > 0, the same bulk criterion as at fixed pressure.